**Signed distance under a perpendicular speed extension**

The program tests that a level-set function $\phi$ obeying $\phi_t+F|\nabla\phi|=0$ stays a signed distance, while smooth, when the growth speed $F$ satisfies $\nabla F\cdot\nabla\phi=0$. It carries a family of level lines over a periodic corrugation, obtains $|\nabla\phi|$ from their spacing, and finds true distances by a separate nearest-point search. The assertions cover the gradient law, the distance property for moderate and steep speed variations, and the rate of change of distance at fixed points. They also cover the film thicknesses, the valley radius under uniform growth and the loss of the nearest point beyond the focal distance. In the main example the largest errors are $2.8\times10^{-9}$ in the gradient and $4.1\times10^{-9}$ nm in the distance. When the speed is instead taken from the local height throughout the band, the floor gradient falls to 0.951, in agreement with the asserted exponential law. The output also gives the numerical convergence shifts and the sizes of several neglected effects.

## Verification by program

```python
"""
Result under test: if phi_t + F |grad phi| = 0, phi starts as a signed distance,
and grad F . grad phi = 0, then phi stays a signed distance while smooth.
For any other smooth F, |grad phi| changes along dx/dt = F n by the factor
exp(-integral of n . grad F dt), with n = grad phi / |grad phi|.

phi < 0 is solid, phi > 0 is gas, and F > 0 is growth into the gas.
Lengths are in nm and time is in deposition cycles.
A family of level lines X(a, c, t) is carried, where a labels a point along a
line and c is its fixed value of phi. The spacing of the lines gives |grad phi|.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp

PITCH = 400.0
AMPLITUDE = 40.0
RATE = 0.1
RATE_LENGTH = 800.0
CYCLES = 400
BAND = 15.0
WAVE = 2 * np.pi / PITCH


def level_operators(count):
    """Chebyshev levels, their derivative, and integration from phi = 0."""
    j = np.arange(count)
    z = np.cos(np.pi * j / (count - 1))
    weight = (-1.0) ** j
    weight[[0, -1]] *= 0.5
    difference = z[:, None] - z[None, :] + np.eye(count)
    derivative = weight[None, :] / weight[:, None] / difference
    np.fill_diagonal(derivative, 0.0)
    np.fill_diagonal(derivative, -derivative.sum(axis=1))
    derivative /= BAND
    middle = count // 2
    system = derivative.copy()
    system[middle] = 0.0
    system[middle, middle] = 1.0
    integral = np.linalg.inv(system)
    integral[:, middle] = 0.0
    return BAND * z, derivative, integral, middle


def march(cycles, rate_length, extend, labels=99, levels=13,
          steps=80, euler=False):
    """Carry level lines with a perpendicular extension or a height formula."""
    a = np.arange(labels) * PITCH / labels
    modes = 2 * np.pi * np.fft.fftfreq(labels, PITCH / labels)
    d_a = np.fft.ifft(1j * modes[:, None]
                      * np.fft.fft(np.eye(labels), axis=0), axis=0).real
    c, d_c, from_surface, middle = level_operators(levels)
    slope = AMPLITUDE * WAVE * np.sin(WAVE * a)
    norm = np.sqrt(1 + slope**2)
    u = np.outer(-slope / norm, c)
    y = -AMPLITUDE * np.cos(WAVE * a)[:, None] + np.outer(1 / norm, c)
    state = np.array([u, y, np.zeros_like(y)])

    def velocity(s):
        x_a, y_a = 1 + d_a @ s[0], d_a @ s[1]
        length = np.hypot(x_a, y_a)
        n_x, n_y = -y_a / length, x_a / length
        if extend:
            # F changes with c only because the carried labels are sheared.
            shear = (x_a * (s[0] @ d_c.T) + y_a * (s[1] @ d_c.T)) / length**2
            surface = RATE * (1 + s[1][:, middle] / rate_length)
            surface = np.repeat(surface[:, None], levels, axis=1)
            speed = surface.copy()
            for _ in range(25):
                speed = surface + (shear * (d_a @ speed)) @ from_surface.T
            normal_derivative = np.zeros_like(speed)
        else:
            speed = RATE * (1 + s[1] / rate_length)
            normal_derivative = RATE * n_y / rate_length
        return np.array([speed * n_x, speed * n_y, normal_derivative])

    dt = cycles / steps
    for _ in range(steps):
        k1 = velocity(state)
        if euler:
            state = state + dt * k1
            continue
        k2 = velocity(state + dt * k1 / 2)
        k3 = velocity(state + dt * k2 / 2)
        k4 = velocity(state + dt * k3)
        state = state + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    u, y, exponent = state
    x_a, y_a = 1 + d_a @ u, d_a @ y
    area = x_a * (y @ d_c.T) - y_a * (u @ d_c.T)
    assert area.min() > 0
    return SimpleNamespace(a=a, c=c, x=a[:, None] + u, y=y,
                           gradient=np.hypot(x_a, y_a) / area,
                           exponent=exponent, middle=middle,
                           curve=(u[:, middle], y[:, middle]))


def evaluate(curve, a):
    """Position and first two label derivatives on a periodic curve."""
    a = np.asarray(a, dtype=float)
    count = len(curve[0])
    modes = 2 * np.pi * np.fft.fftfreq(count, PITCH / count)
    waves = np.exp(1j * np.outer(a, modes))
    u_hat, y_hat = [np.fft.fft(f) / count for f in curve]
    x = a + (waves @ u_hat).real
    y = (waves @ y_hat).real
    x1 = 1 + (waves @ (1j * modes * u_hat)).real
    y1 = (waves @ (1j * modes * y_hat)).real
    x2 = (waves @ (-modes**2 * u_hat)).real
    y2 = (waves @ (-modes**2 * y_hat)).real
    return x, y, x1, y1, x2, y2


def nearest(curve, px, py):
    """Signed distance by global node search and Newton refinement."""
    px, py = np.ravel(px), np.ravel(py)
    count = len(curve[0])
    base = np.arange(count) * PITCH / count
    a = np.concatenate([base - PITCH, base, base + PITCH])
    x = a + np.tile(curve[0], 3)
    y = np.tile(curve[1], 3)
    distance2 = (px[:, None] - x)**2 + (py[:, None] - y)**2
    foot = a[np.argmin(distance2, axis=1)]
    for _ in range(12):
        x, y, x1, y1, x2, y2 = evaluate(curve, foot)
        first = (x - px) * x1 + (y - py) * y1
        second = x1**2 + y1**2 + (x - px) * x2 + (y - py) * y2
        foot = foot - first / second
    x, y, x1, y1, _, _ = evaluate(curve, foot)
    signed = (-(px - x) * y1 + (py - y) * x1) / np.hypot(x1, y1)
    return signed, x, y


def floor_radius(curve):
    _, _, x1, y1, x2, y2 = evaluate(curve, [0.0])
    return float(((x1**2 + y1**2)**1.5 / (x1 * y2 - y1 * x2))[0])


def floor_view(curve):
    """Direct cosine flux at the floor relative to an open flat surface."""
    x, y = evaluate(curve, np.linspace(0, PITCH / 2, 4001))[:2]
    horizon = np.max((y[1:] - y[0]) / (x[1:] - x[0]))
    return 1 / np.sqrt(1 + horizon**2)


# Gradient law for an arbitrary moving function that is not a distance.
X, Y, T = sp.symbols("x y t", real=True)
phi = Y + sp.sin(X + T) * sp.Rational(3, 10) + X * Y * T / 5
size = sp.sqrt(sp.diff(phi, X)**2 + sp.diff(phi, Y)**2)
speed = -sp.diff(phi, T) / size


def along_normal(f):
    return (sp.diff(phi, X) * sp.diff(f, X)
            + sp.diff(phi, Y) * sp.diff(f, Y)) / size


source = -size * along_normal(speed)
change = sp.diff(size, T) + speed * along_normal(size)
law = sp.lambdify((X, Y, T), (change, source), "numpy")
law_errors, law_sizes = [], []
for point in [(0.2, 0.4, 0.3), (-0.7, 0.5, 0.8), (1.1, -0.3, 0.6)]:
    left, right = law(*point)
    law_errors.append(abs(left - right))
    law_sizes.append(abs(right))
assert max(law_errors) < 1e-12 and max(law_sizes) > 1e-2

# Perpendicular extension: line spacing and independently measured distance.
good = march(CYCLES, RATE_LENGTH, True)
target = np.broadcast_to(good.c, good.x.shape)
distance, foot_x, foot_y = nearest(good.curve, good.x, good.y)
gradient_error = np.max(np.abs(good.gradient - 1))
distance_error = np.max(np.abs(distance - target.ravel()))
assert gradient_error < 1e-7
assert distance_error < 1e-6

# The same law under a much steeper speed variation.
steep_length = 100.0
steep = march(CYCLES, steep_length, True)
steep_distance = nearest(steep.curve, steep.x, steep.y)[0]
steep_gradient_error = np.max(np.abs(steep.gradient - 1))
steep_distance_error = np.max(np.abs(
    steep_distance - np.broadcast_to(steep.c, steep.x.shape).ravel()))
assert steep_gradient_error < 1e-5
assert steep_distance_error < 1e-4

# At fixed points, true distance falls at the speed of the nearest point.
before = march(CYCLES - 1, RATE_LENGTH, True)
after = march(CYCLES + 1, RATE_LENGTH, True)
distance_rate = (nearest(after.curve, good.x, good.y)[0]
                 - nearest(before.curve, good.x, good.y)[0]) / 2
foot_speed = RATE * (1 + foot_y / RATE_LENGTH)
local_speed = RATE * (1 + good.y.ravel() / RATE_LENGTH)
rate_error = np.max(np.abs(distance_rate + foot_speed))
assert rate_error < 1e-6
assert np.max(np.abs(distance_rate + local_speed)) > 1e-3

# A height formula used off the surface must follow the exponential error law.
height = march(CYCLES, RATE_LENGTH, False)
exponential_error = np.max(np.abs(height.gradient - np.exp(-height.exponent)))
floor_gradient = height.gradient[0, height.middle]
floor_formula = np.exp(-RATE * CYCLES / RATE_LENGTH)
height_distance = nearest(height.curve, height.x, height.y)[0].reshape(
    height.x.shape)
assert exponential_error < 1e-7
assert abs(floor_gradient - floor_formula) < 1e-7
assert abs(height_distance[0, 0] - BAND / floor_formula) < 1e-6

# Thickness at the floor and ridge, against the solution of dy/dt = F(y).
floor_y = evaluate(good.curve, [0.0])[1][0]
ridge_y = evaluate(good.curve, [PITCH / 2])[1][0]
floor_thickness = floor_y + AMPLITUDE
ridge_thickness = ridge_y - AMPLITUDE
growth_factor = np.exp(RATE * CYCLES / RATE_LENGTH)
assert abs(floor_thickness
           - (RATE_LENGTH - AMPLITUDE) * (growth_factor - 1)) < 1e-6
assert abs(ridge_thickness
           - (RATE_LENGTH + AMPLITUDE) * (growth_factor - 1)) < 1e-6

# Nearest surface points slide relative to the carried surface labels.
own_x = np.repeat(good.x[:, good.middle][:, None], len(good.c), axis=1)
own_y = np.repeat(good.y[:, good.middle][:, None], len(good.c), axis=1)
sliding = np.max(np.hypot(foot_x - own_x.ravel(), foot_y - own_y.ravel()))
assert sliding > 1e-3

# Uniform growth shortens the valley radius by the film thickness.
initial_radius = 1 / (AMPLITUDE * WAVE**2)
uniform = march(CYCLES, np.inf, True)
uniform_radius = floor_radius(uniform.curve)
assert abs(uniform_radius - (initial_radius - RATE * CYCLES)) < 1e-5
final_radius = floor_radius(good.curve)
assert final_radius > BAND

# The floor ceases to be the nearest point above its focal distance.
scan_x = np.linspace(-PITCH / 2, PITCH / 2, 400001)
scan_y = -AMPLITUDE * np.cos(WAVE * scan_x)
shortfalls = []
for fraction in (0.9, 1.2):
    height_above = fraction * initial_radius
    true_distance = np.min(np.hypot(
        scan_x, scan_y + AMPLITUDE - height_above))
    shortfalls.append(height_above - true_distance)
assert abs(shortfalls[0]) < 1e-8
assert shortfalls[1] > 0.1

# Numerical convergence and physical effects outside the continuous model.
coarse = march(CYCLES, RATE_LENGTH, True, labels=65, levels=9, steps=40)
coarse_height = march(CYCLES, RATE_LENGTH, False,
                      labels=65, levels=9, steps=40)
radius_shift = abs(floor_radius(coarse.curve) - final_radius)
gradient_shift = abs(coarse_height.gradient[0, coarse_height.middle]
                     - floor_gradient)
assert radius_shift < 1e-4 and gradient_shift < 1e-6
discrete = march(CYCLES, RATE_LENGTH, True, steps=CYCLES, euler=True)
discrete_shift = np.max(np.abs(nearest(
    good.curve, discrete.x[:, discrete.middle],
    discrete.y[:, discrete.middle])[0]))
initial_a = good.a
initial_curve = (np.zeros_like(initial_a),
                 -AMPLITUDE * np.cos(WAVE * initial_a))
view_start, view_end = floor_view(initial_curve), floor_view(good.curve)
rate_ratio = (1 - AMPLITUDE / RATE_LENGTH) / (1 + AMPLITUDE / RATE_LENGTH)


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Pitch", PITCH, "nm", ".0f")
show("Floor-to-ridge height", 2 * AMPLITUDE, "nm", ".0f")
show("Growth at mid-height", RATE, "nm/cycle", ".2f")
show("Speed variation length L", RATE_LENGTH, "nm", ".0f")
show("Number of cycles", CYCLES, "", ".0f")
show("Band half-width", BAND, "nm", ".0f")
show("Initial floor/ridge speed ratio", rate_ratio)
show("Floor film thickness", floor_thickness, "nm", ".3f")
show("Ridge film thickness", ridge_thickness, "nm", ".3f")
show("Initial valley radius", initial_radius, "nm", ".3f")
show("Final valley radius", final_radius, "nm", ".3f")
show("Uniform-growth final valley radius", uniform_radius, "nm", ".3f")
show("Gradient-law largest residual", max(law_errors), "", ".1e")
show("Perpendicular extension: max gradient error", gradient_error, "", ".1e")
show("Perpendicular extension: max distance error", distance_error, "nm", ".1e")
show("Fixed-point distance-rate error", rate_error, "nm/cycle", ".1e")
show("Largest nearest-point sliding", sliding, "nm")
show("Steep test: L", steep_length, "nm", ".0f")
show("Steep test: max gradient error", steep_gradient_error, "", ".1e")
show("Steep test: max distance error", steep_distance_error, "nm", ".1e")
show("Height formula: floor gradient", floor_gradient, "", ".5f")
show("Height formula: smallest gradient", height.gradient.min(), "", ".5f")
show("Height formula: largest gradient", height.gradient.max(), "", ".5f")
show("Height formula: exponential-law error", exponential_error, "", ".1e")
show("Height formula: true floor distance of +15 nm level",
     height_distance[0, 0], "nm")
show("Focal test: shortfall at 0.9 radius", shortfalls[0], "nm", ".1e")
show("Focal test: shortfall at 1.2 radius", shortfalls[1], "nm")
show("Convergence: valley-radius shift", radius_shift, "nm", ".1e")
show("Convergence: floor-gradient shift", gradient_shift, "", ".1e")
show("Neglected cycle steps: max surface shift", discrete_shift, "nm", ".5f")
show("Direct floor view at start", view_start)
show("Direct floor view at end", view_end)
show("Neglected view change", 100 * (view_end / view_start - 1), "%", ".2f")
show("Common speed rise from absolute height", 100 * (growth_factor - 1),
     "%", ".2f")
print("tests ok")
```

Output:

```
Pitch: 400 nm
Floor-to-ridge height: 80 nm
Growth at mid-height: 0.10 nm/cycle
Speed variation length L: 800 nm
Number of cycles: 400
Band half-width: 15 nm
Initial floor/ridge speed ratio: 0.9048
Floor film thickness: 38.966 nm
Ridge film thickness: 43.068 nm
Initial valley radius: 101.321 nm
Final valley radius: 58.364 nm
Uniform-growth final valley radius: 61.321 nm
Gradient-law largest residual: 2.8e-17
Perpendicular extension: max gradient error: 2.8e-09
Perpendicular extension: max distance error: 4.1e-09 nm
Fixed-point distance-rate error: 2.0e-09 nm/cycle
Largest nearest-point sliding: 0.4208 nm
Steep test: L: 100 nm
Steep test: max gradient error: 5.7e-08
Steep test: max distance error: 6.3e-08 nm
Height formula: floor gradient: 0.95123
Height formula: smallest gradient: 0.95123
Height formula: largest gradient: 0.95889
Height formula: exponential-law error: 3.3e-09
Height formula: true floor distance of +15 nm level: 15.7691 nm
Focal test: shortfall at 0.9 radius: 0.0e+00 nm
Focal test: shortfall at 1.2 radius: 0.8878 nm
Convergence: valley-radius shift: 3.6e-10 nm
Convergence: floor-gradient shift: 2.6e-15
Neglected cycle steps: max surface shift: 0.00276 nm
Direct floor view at start: 0.9101
Direct floor view at end: 0.8895
Neglected view change: -2.27 %
Common speed rise from absolute height: 5.13 %
tests ok
```
